**Relative Richardson constants of silicon from its six ellipsoidal valleys**

The program tests $A^*/A_0=\sum\sqrt{n_1^2m_2m_3+n_2^2m_3m_1+n_3^2m_1m_2}$, where the sum runs over valleys, $m_i$ are principal masses in electron masses, $\mathbf n$ is the contact normal and $A_0$ is the free-electron Richardson constant. It asserts agreement within 0.1% between this formula and a direct grid sum of the emitted flux, for three silicon faces and for an ellipsoid with three unequal masses. It also asserts the determinant of the lateral energy form, found by numerical minimisation, and that 3000 random normals give values between those of (100) and (111). The output gives 2.106 for (100), 2.197 for (110) and 2.214 for (111). For a 0.65 eV barrier at 300 K, the difference between (100) and (111) is equivalent to a barrier change of 0.0013 eV. Further assertions cover the contact field, image-force lowering, thermal averaging at the barrier top, nonparabolicity, Fermi statistics and the Richardson plot. The supply velocity and lateral-momentum energies are computed as estimates from rough inputs, without an independent test.

## Numerical verification

```python
# Result under test: for thermionic emission from ellipsoidal valleys,
#   A*/A0 = sum_valleys sqrt(n1^2 m2 m3 + n2^2 m3 m1 + n3^2 m1 m2),
# which for silicon (ml = 0.98, mt = 0.19) is about 2.11 on (100), 2.21 on (111).
# m1, m2, m3: principal masses in electron masses; n: unit contact normal;
# A0: free-electron Richardson constant, 1/(2 pi^2) in atomic units.
# The second half sizes effects neglected by this ideal emission model.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar
from scipy.special import expit

ml, mt = 0.98, 0.19
valleys = [(ml, mt, mt)] * 2 + [(mt, ml, mt)] * 2 + [(mt, mt, ml)] * 2
T = 300.0
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
t_au = sc.k * T / hartree


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def emission_mass(m, n):
    return np.sqrt(n[0]**2*m[1]*m[2] + n[1]**2*m[2]*m[0] + n[2]**2*m[0]*m[1])


def ratio(n):
    return sum(emission_mass(m, n) for m in valleys)


def grid_flux_density(m, n, points=120):
    """Flux (relative to A0 T^2) and density, summed from their definitions."""
    s = (np.arange(points) + 0.5) * 12 / points - 6
    width = np.sqrt(np.array(m) * t_au)
    kx = (s * width[0])[:, None, None]
    ky = (s * width[1])[None, :, None]
    kz = (s * width[2])[None, None, :]
    energy = kx**2/(2*m[0]) + ky**2/(2*m[1]) + kz**2/(2*m[2])
    weight = np.exp(-energy / t_au)
    speed = n[0]*kx/m[0] + n[1]*ky/m[1] + n[2]*kz/m[2]
    cell = 2 / (2*np.pi)**3 * np.prod(width) * (12 / points)**3
    flux = np.sum(np.maximum(speed, 0) * weight) * cell
    return flux / (t_au**2 / (2*np.pi**2)), np.sum(weight) * cell


# Flux definition against the square-root law
n100, n110, n111 = unit([1, 0, 0]), unit([1, 1, 0]), unit([1, 1, 1])
numeric = {}
for name, n in (("100", n100), ("110", n110), ("111", n111)):
    numeric[name] = sum(grid_flux_density(m, n)[0] for m in valleys)
    # the kink at zero normal speed limits the grid to about h^2/24
    assert abs(numeric[name] / ratio(n) - 1) < 1e-3
assert abs(grid_flux_density((1, 1, 1), n111)[0] - 1) < 1e-3
generic_m, generic_n = (0.98, 0.19, 0.4), unit([0.3, -0.7, 0.5])
assert abs(grid_flux_density(generic_m, generic_n)[0]
           / emission_mass(generic_m, generic_n) - 1) < 1e-3

# Lateral energy form found by minimising over the normal wave vector
lateral = null_space(generic_n[None, :])


def least_energy(p):
    return minimize_scalar(
        lambda s: np.sum((p + s*generic_n)**2 / (2*np.array(generic_m)))).fun


ea, eb = least_energy(lateral[:, 0]), least_energy(lateral[:, 1])
eab = least_energy(lateral[:, 0] + lateral[:, 1])
det_lateral = 4*ea*eb - (eab - ea - eb)**2
assert abs(det_lateral**-0.5 / emission_mass(generic_m, generic_n) - 1) < 1e-6

# Extremes over orientation, and the stated rounded values
r100, r110, r111 = ratio(n100), ratio(n110), ratio(n111)
rng = np.random.default_rng(3)
samples = [ratio(unit(v)) for v in rng.normal(size=(3000, 3))]
assert r100 - 1e-12 <= min(samples) and max(samples) <= r111 + 1e-12
assert abs(r100 - 2.11) < 0.005 and abs(r111 - 2.21) < 0.005

# Free-electron constant: atomic units converted, against the SI expression
A0 = (1/(2*np.pi**2)) * sc.e*hartree/sc.hbar/bohr**2 / (hartree/sc.k)**2 * 1e-4
assert abs(A0 / (4*np.pi*sc.e*sc.m_e*sc.k**2/sc.h**3*1e-4) - 1) < 1e-7

# Example contact; energies in eV, lengths in nm
barrier, doping, eps_r = 0.65, 1e16, 11.7
kT = sc.k * T / sc.e
J100, J111 = (A0*r*T**2*np.exp(-barrier/kT) for r in (r100, r111))
m_dos = (ml*mt*mt)**(1/3)
m_cond = 3 / (1/ml + 2/mt)
Nc = 6*2*(2*np.pi*m_dos*sc.m_e*sc.k*T/sc.h**2)**1.5 * 1e-6
Nc_grid = sum(grid_flux_density(m, n100)[1] for m in valleys) / (bohr*100)**3
assert abs(Nc_grid / Nc - 1) < 1e-5

# Field at the contact from the depletion charge with a Boltzmann electron tail
bending = barrier - kT*np.log(Nc/doping)
eps = eps_r * sc.epsilon_0
charge_integral = quad(lambda p: 1 - np.exp(-p/kT), 0, bending)[0]
field = np.sqrt(2*sc.e*doping*1e6/eps*charge_integral) * 1e-9   # V/nm
field_formula = np.sqrt(2*sc.e*doping*1e6/eps*(bending - kT)) * 1e-9
assert abs(field/field_formula - 1) < 1e-5

# Image-force lowering: numerical maximum against the closed form
image = sc.e / (16*np.pi*eps) * 1e9                             # V nm
top = minimize_scalar(lambda x: field*x + image/x, bounds=(0.1, 50),
                      method="bounded", options={"xatol": 1e-9})
x_top, lowering = top.x, top.fun
assert abs(lowering - 2*np.sqrt(image*field)) < 1e-8
assert abs(x_top - np.sqrt(image/field)) < 1e-4

# Thermal average of transmission through the rounded barrier top
h2m = sc.hbar**2/sc.m_e/sc.e*1e18                               # eV nm^2


def quantum_energy(m_normal):
    return np.sqrt(h2m/m_normal * 2*field/x_top)


def top_factor(m_normal):
    u = quantum_energy(m_normal) / (2*kT)
    average = quad(lambda y: np.exp(-y)*expit(np.pi*y/u), -30, 40,
                   points=[0], limit=400)[0]
    assert abs(average - u/np.sin(u)) < 1e-6
    return u/np.sin(u)


top_t, top_l, top_111 = top_factor(mt), top_factor(ml), top_factor(m_cond)
top_100 = (4*np.sqrt(ml*mt)*top_t + 2*mt*top_l) / r100

nodes, weights = np.polynomial.legendre.leggauss(40)
theta, wtheta = nodes*np.pi/2, weights*np.pi/2


def wkb_exponent(depth, m):
    total = lowering + depth
    half = np.sqrt(max(total**2 - 4*field*image, 0.0)) / (2*field)
    x = total/(2*field) + half*np.sin(theta)
    integral = np.sum(wtheta * half**2*np.cos(theta)**2 / np.sqrt(x))
    return 2*np.sqrt(2*m*field/h2m) * integral


hw_t = quantum_energy(mt)
above = quad(lambda y: np.exp(-y)*expit(2*np.pi*y*kT/hw_t), 0, 40)[0]
below = quad(lambda y: np.exp(y)*expit(-wkb_exponent(y*kT, mt)), 0, 10)[0]
top_wkb = above + below
# the parabola is only a local fit to the barrier, hence a loose comparison
assert abs(top_wkb - top_t) < 0.02

# Drift-diffusion supply over the depletion profile
mobility = 1000.0                                               # cm^2/Vs
depletion = eps*field*1e9/(sc.e*doping*1e6) * 1e9                # nm
resistance = quad(lambda x: np.exp(-(field*x - field*x*x/(2*depletion))/kT),
                  0, depletion, limit=200)[0]                   # nm
v_supply = mobility*kT/(resistance*1e-7)
v_emission = A0*r100*T**2/(sc.e*Nc)
supply_factor = 1/(1 + v_emission/v_supply)

# Nonparabolic band E(1 + alpha E) = k^2/2m, integrated over wave vector
alpha = 0.5


def nonparabolic(k):
    return 2*(k*k/2) / (1 + np.sqrt(1 + 4*alpha*k*k/2))


def flux_integrand(k):
    step = 1e-5
    slope = (nonparabolic(k+step) - nonparabolic(k-step)) / (2*step)
    return k*k*slope*np.exp(-nonparabolic(k)/kT)


parabolic_flux = quad(lambda k: k**3*np.exp(-k*k/(2*kT)), 0, 3)[0]
band_factor = quad(flux_integrand, 0, 3, limit=200)[0] / parabolic_flux
assert abs(band_factor - (1 + 2*alpha*kT)) < 1e-5

# Fermi statistics: leading relative change, tested where it is visible
z = np.exp(-5.0)
fermi = quad(lambda x: np.log1p(z*np.exp(-x)), 0, 50)[0] / z
assert abs((fermi - 1) + z/4) < z*z/8
degeneracy = -np.exp(-barrier/kT)/4

# Richardson plot when the barrier falls linearly with temperature
slope_b = 1e-4                                                  # eV/K
kb = sc.k/sc.e
temps = np.array([280.0, 320.0])
current = A0*r100*temps**2*np.exp(-(barrier - slope_b*(temps-T))/(kb*temps))
logs = np.log(current/temps**2)
gradient = (logs[1]-logs[0]) / (1/temps[1]-1/temps[0])
apparent_barrier = -gradient*kb
apparent_factor = np.exp(logs[0]-gradient/temps[0]) / (A0*r100)
assert abs(apparent_factor/np.exp(slope_b/kb) - 1) < 1e-8
assert abs(apparent_barrier - (barrier + slope_b*T)) < 1e-9

# Lateral energy required in a free-electron metal
lattice, valley_fraction = 0.543, 0.85
k_valley = valley_fraction*2*np.pi/lattice
lateral_100 = h2m*k_valley**2/2
k_vec = np.array([k_valley, 0, 0])
k_side = k_vec - n111*np.dot(k_vec, n111)
lateral_111 = h2m*np.dot(k_side, k_side)/2

print(f"Masses ml, mt: {ml:.2f}, {mt:.2f} m_e")
print(f"(100) each of 2 on-axis valleys: {emission_mass(valleys[0], n100):.4f}")
print(f"(100) each of 4 side valleys: {emission_mass(valleys[2], n100):.4f}")
print(f"(111) each of 6 valleys: {emission_mass(valleys[0], n111):.4f}")
print(f"A*/A0 formula (100), (110), (111): {r100:.4f}, {r110:.4f}, {r111:.4f}")
print("A*/A0 grid sum (100), (110), (111): "
      f"{numeric['100']:.4f}, {numeric['110']:.4f}, {numeric['111']:.4f}")
print(f"Random normals, min and max ratio: {min(samples):.4f}, {max(samples):.4f}")
print(f"Ratio (111)/(100): {r111/r100:.4f}")
print(f"Density-of-states mass, six times it: {m_dos:.4f}, {6*m_dos:.4f} m_e")
print(f"Conductivity mass, six times it: {m_cond:.4f}, {6*m_cond:.4f} m_e")
print(f"A0: {A0:.2f} A/cm2K2")
print(f"A* (100), (111): {A0*r100:.1f}, {A0*r111:.1f} A/cm2K2")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Barrier: {barrier:.2f} eV; doping: {doping:.1e} cm^-3")
print(f"Saturation current (100), (111): {J100:.3e}, {J111:.3e} A/cm2")
print(f"Barrier change mimicking orientation: {kT*np.log(r111/r100):.5f} eV")
print(f"Barrier error if A0 replaces A*(100): {kT*np.log(r100):.4f} eV")
print(f"Nc: {Nc:.3e} cm^-3; band bending: {bending:.4f} eV")
print(f"Relative permittivity: {eps_r:.1f}; contact field: {field*10:.4f} MV/cm")
print(f"Image-force maximum at: {x_top:.2f} nm; lowering: {lowering:.4f} eV")
print(f"Current factor from lowering: {np.exp(lowering/kT):.3f}")
print(f"hbar*omega at top, transverse mass: {hw_t:.4f} eV")
print(f"Top factor, masses mt and ml: {top_t:.4f}, {top_l:.4f}")
print(f"Top factor, mass mt, WKB image barrier: {top_wkb:.4f}")
print(f"Top factor for contact (100), (111): {top_100:.4f}, {top_111:.4f}")
print(f"Mobility (rough): {mobility:.0f} cm2/Vs")
print(f"Emission, supply velocity: {v_emission:.3e}, {v_supply:.3e} cm/s")
print(f"Current factor from finite supply (100): {supply_factor:.3f}")
print(f"Nonparabolicity (rough): {alpha:.1f} /eV; factor: {band_factor:.4f}")
print(f"Relative change from Fermi statistics: {degeneracy:.1e}")
print(f"Barrier slope b (rough, falling): {slope_b:.1e} eV/K")
print(f"Richardson plot factor on A*: {apparent_factor:.3f}")
print(f"Richardson plot apparent barrier: {apparent_barrier:.4f} eV")
print(f"Lattice constant (rough): {lattice:.3f} nm")
print(f"Valley position (rough): {valley_fraction:.2f} of 2pi/a")
print(f"Lateral energy, (100) side valleys: {lateral_100:.2f} eV")
print(f"Lateral energy, (111) valleys: {lateral_111:.2f} eV")
print(f"A*/A0 (100), side valleys blocked: {2*emission_mass(valleys[0], n100):.2f}")
print("OK")
```

It prints:

```
Masses ml, mt: 0.98, 0.19 m_e
(100) each of 2 on-axis valleys: 0.1900
(100) each of 4 side valleys: 0.4315
(111) each of 6 valleys: 0.3690
A*/A0 formula (100), (110), (111): 2.1060, 2.1966, 2.2140
A*/A0 grid sum (100), (110), (111): 2.1069, 2.1962, 2.2140
Random normals, min and max ratio: 2.1063, 2.2140
Ratio (111)/(100): 1.0513
Density-of-states mass, six times it: 0.3283, 1.9697 m_e
Conductivity mass, six times it: 0.2598, 1.5589 m_e
A0: 120.17 A/cm2K2
A* (100), (111): 253.1, 266.1 A/cm2K2
Temperature: 300 K; kT: 0.02585 eV
Barrier: 0.65 eV; doping: 1.0e+16 cm^-3
Saturation current (100), (111): 2.742e-04, 2.882e-04 A/cm2
Barrier change mimicking orientation: 0.00129 eV
Barrier error if A0 replaces A*(100): 0.0193 eV
Nc: 2.832e+19 cm^-3; band bending: 0.4445 eV
Relative permittivity: 11.7; contact field: 0.0360 MV/cm
Image-force maximum at: 2.92 nm; lowering: 0.0210 eV
Current factor from lowering: 2.257
hbar*omega at top, transverse mass: 0.0314 eV
Top factor, masses mt and ml: 1.0643, 1.0120
Top factor, mass mt, WKB image barrier: 1.0446
Top factor for contact (100), (111): 1.0549, 1.0465
Mobility (rough): 1000 cm2/Vs
Emission, supply velocity: 5.020e+06, 3.479e+07 cm/s
Current factor from finite supply (100): 0.874
Nonparabolicity (rough): 0.5 /eV; factor: 1.0259
Relative change from Fermi statistics: -3.0e-12
Barrier slope b (rough, falling): 1.0e-04 eV/K
Richardson plot factor on A*: 3.191
Richardson plot apparent barrier: 0.6800 eV
Lattice constant (rough): 0.543 nm
Valley position (rough): 0.85 of 2pi/a
Lateral energy, (100) side valleys: 3.69 eV
Lateral energy, (111) valleys: 2.46 eV
A*/A0 (100), side valleys blocked: 0.38
OK
```
